**Triangle inequality for the Tanimoto distance of binary fingerprints**

For fingerprints regarded as sets A, B, C of "on" bits, the distance d(A,B) = 1 − |A∩B|/|A∪B| satisfies d(A,C) ≤ d(A,B) + d(B,C), with equality only if B is A, C or A∪C. The program asserts both statements for all 2,097,152 triples of 7-bit fingerprints in exact integer arithmetic, and the inequality for random 1024-bit fingerprints. By enumerating all 120 orders of five bits, it asserts that d(A,B) is the probability that the first bits of A and B in a random order differ, and it tests the resulting expression for the slack. It also asserts that the Dice distance and the product form of the Tanimoto distance for counts can break the inequality. Eleven precursor ligands, encoded as chains of up to four atoms, supply the worked distances. Farthest-first picking of four ligands is asserted to reach at least half the best possible separation from every start; the output shows 0.84 in the worst case against a best value of 0.913. The last lines show how distances change when hydrogen counts are dropped, when bits are folded with one particular checksum and when longer chains are admitted.

## Check in Python

```python
# Result under test: for binary fingerprints, regarded as sets A, B, C of "on" bits,
#   d(A,B) = 1 - |A and B| / |A or B|     (d = 0 for two empty sets)
# obeys d(A,C) <= d(A,B) + d(B,C), with equality only if B is A, C or their union.
# h(A) is the first bit of A in a random order of all bits; then
#   d(A,B) = probability that h(A) and h(B) differ.
# Slack means d(A,B) + d(B,C) - d(A,C).  All distances are dimensionless.
from fractions import Fraction
from itertools import combinations, permutations
from zlib import crc32
import numpy as np

rng = np.random.default_rng(7)


def distance(A, B):
    union = len(A | B)
    return Fraction(0) if union == 0 else 1 - Fraction(len(A & B), union)


def dice_distance(A, B):
    return 1 - Fraction(2 * len(A & B), len(A) + len(B))


def count_distance(x, y):
    return 1 - Fraction(x * y, x * x + y * y - x * y)


def all_slacks(D):
    return D[:, :, None] + D[None, :, :] - D[:, None, :]


# ---- every triple of 7-bit fingerprints, in exact integer arithmetic ----
SCALE = 420  # divisible by every union size from 1 to 7
sets7 = [frozenset(i for i in range(7) if s >> i & 1) for s in range(128)]
D7 = np.array([[int(SCALE * distance(A, B)) for B in sets7] for A in sets7])
slack7 = all_slacks(D7)
assert slack7.min() >= 0
assert np.array_equal(D7 == 0, np.eye(128, dtype=bool))
code = np.arange(128)
a, b, c = code[:, None, None], code[None, :, None], code[None, None, :]
assert np.array_equal(slack7 == 0, (b == a) | (b == c) | (b == (a | c)))

# ---- random-order lemma and slack identity, over all orders of 5 bits ----
orders = list(permutations(range(5)))
first = np.array([[next((i for i in order if i in A), -1) for A in sets7[:32]]
                  for order in orders])
same = first[:, :, None] == first[:, None, :]
D5 = D7[:32, :32]
assert np.array_equal((~same).sum(axis=0) * SCALE, D5 * len(orders))
ab, bc, ac = same[:, :, :, None], same[:, None, :, :], same[:, :, None, :]
outer_agree = (ac & ~ab).sum(axis=0)
all_differ = (~ab & ~bc & ~ac).sum(axis=0)
assert np.array_equal(all_slacks(D5) * len(orders),
                      SCALE * (2 * outer_agree + all_differ))

# ---- long random fingerprints of widely varying density ----
density = rng.uniform(0.01, 0.6, size=(120, 1))
bits = (rng.random((120, 1024)) < density).astype(float)
common = bits @ bits.T
size = bits.sum(axis=1)
D_long = 1 - common / (size[:, None] + size[None, :] - common)
long_min = min(all_slacks(D_long)[i, j, k] for i, j, k in
               [np.unravel_index(np.argmin(all_slacks(D_long) +
                10 * (np.eye(120)[:, :, None] + np.eye(120)[None, :, :])),
                (120, 120, 120))])
assert all_slacks(D_long).min() > -1e-12  # rounding only

# ---- related measures that break the inequality ----
P, Q, R = frozenset([1]), frozenset([1, 2]), frozenset([2])
dice_direct, dice_detour = dice_distance(P, R), dice_distance(P, Q) + dice_distance(Q, R)
count_direct = count_distance(1, 4)
count_detour = count_distance(1, 2) + count_distance(2, 4)
assert dice_direct > dice_detour and count_direct > count_detour

# ---- ligand graphs: element followed by number of hydrogens; metal left out ----
diketonate = [(0, 1), (1, 2), (1, 3), (3, 4), (4, 5), (4, 6)]
caps = [(0, 7), (0, 8), (0, 9), (6, 10), (6, 11), (6, 12)]
ring = [(0, 1), (1, 2), (2, 3), (3, 4), (4, 0)]
ligands = {
    "NMe2": ("N0 C3 C3", [(0, 1), (0, 2)]),
    "NEtMe": ("N0 C3 C2 C3", [(0, 1), (0, 2), (2, 3)]),
    "NEt2": ("N0 C2 C3 C2 C3", [(0, 1), (1, 2), (0, 3), (3, 4)]),
    "OiPr": ("O0 C1 C3 C3", [(0, 1), (1, 2), (1, 3)]),
    "OtBu": ("O0 C0 C3 C3 C3", [(0, 1), (1, 2), (1, 3), (1, 4)]),
    "acac": ("C3 C0 O0 C1 C0 O0 C3", diketonate),
    "hfac": ("C0 C0 O0 C1 C0 O0 C0" + " F0" * 6, diketonate + caps),
    "thd": ("C0 C0 O0 C1 C0 O0 C0" + " C3" * 6, diketonate + caps),
    "Cp": ("C1 C1 C1 C1 C1", ring),
    "MeCp": ("C0 C1 C1 C1 C1 C3", ring + [(0, 5)]),
    "iPrAMD": ("C3 C0 N0 N0 C1 C3 C3 C1 C3 C3",
               [(0, 1), (1, 2), (1, 3), (2, 4), (4, 5), (4, 6),
                (3, 7), (7, 8), (7, 9)]),
}
names = list(ligands)


def fingerprint(name, longest=4, hydrogens=True):
    text, bonds = ligands[name]
    atoms = [t if hydrogens else t[0] for t in text.split()]
    near = {i: [] for i in range(len(atoms))}
    for i, j in bonds:
        near[i].append(j)
        near[j].append(i)
    found, stack = set(), [(i,) for i in near]
    while stack:
        path = stack.pop()
        label = tuple(atoms[i] for i in path)
        found.add(min(label, label[::-1]))
        if len(path) < longest:
            stack += [path + (j,) for j in near[path[-1]] if j not in path]
    return frozenset(found)


def table(prints):
    return {(x, y): distance(prints[x], prints[y]) for x in prints for y in prints}


def largest_change(T1, T2):
    pair = max(combinations(names, 2), key=lambda p: abs(T1[p] - T2[p]))
    return pair, float(T1[pair]), float(T2[pair])


fp = {n: fingerprint(n) for n in names}
d = table(fp)
triples = list(permutations(names, 3))


def ligand_slack(t):
    return d[t[0], t[1]] + d[t[1], t[2]] - d[t[0], t[2]]


assert all(ligand_slack(t) >= 0 for t in triples)
assert all(d[p] > 0 for p in combinations(names, 2))  # this library is separated
tightest = min(triples, key=ligand_slack)
dice_failures = sum(dice_distance(fp[x], fp[z]) >
                    dice_distance(fp[x], fp[y]) + dice_distance(fp[y], fp[z])
                    for x, y, z in triples) // 2

# ---- random-order estimate for the worked triple ----
trio = ("NMe2", "NEtMe", "NEt2")
universe = sorted(frozenset().union(*(fp[n] for n in trio)))
samples = 40000
keys = rng.random((samples, len(universe)))
lead = {}
for n in trio:
    member = np.array([u in fp[n] for u in universe])
    lead[n] = np.argmin(np.where(member, keys, 2.0), axis=1)
estimate = {p: float(np.mean(lead[p[0]] != lead[p[1]])) for p in combinations(trio, 2)}
for p in estimate:  # within five times the largest possible standard error
    assert abs(estimate[p] - float(d[p])) < 5 * 0.5 / samples ** 0.5


# ---- farthest-first picking against the best possible choice ----
def separation(group, dist):
    return min(dist[p] for p in combinations(group, 2))


def farthest_first(start, items, k, dist):
    chosen = [start]
    while len(chosen) < k:
        rest = [x for x in items if x not in chosen]
        chosen.append(max(rest, key=lambda x: min(dist[x, y] for y in chosen)))
    return chosen


def best_group(items, k, dist):
    return max(combinations(items, k), key=lambda g: separation(g, dist))


worst_ratio = 1.0
for trial in range(150):
    items = [int(i) for i in rng.choice(128, size=9, replace=False)]
    dist = {(i, j): int(D7[i, j]) for i in items for j in items}
    best = separation(best_group(items, 4, dist), dist)
    for start in items:
        got = separation(farthest_first(start, items, 4, dist), dist)
        assert 2 * got >= best
        worst_ratio = min(worst_ratio, got / best)
best4 = best_group(names, 4, d)
picks = {s: farthest_first(s, names, 4, d) for s in names}
assert all(2 * separation(g, d) >= separation(best4, d) for g in picks.values())
worst_start = min(names, key=lambda s: separation(picks[s], d))

# ---- what the choice of fingerprint neglects ----
coarse = table({n: fingerprint(n, hydrogens=False) for n in names})
merged = [p for p in combinations(names, 2) if coarse[p] == 0]
assert ("OiPr", "OtBu") in merged
folded = table({n: frozenset(crc32("-".join(u).encode()) % 64 for u in fp[n])
                for n in names})
longer = table({n: fingerprint(n, longest=5) for n in names})
for T in (coarse, folded, longer):
    assert all(T[x, z] <= T[x, y] + T[y, z] for x, y, z in triples)

# ---- printed results ----
print("All distances and slacks are dimensionless")
print("7-bit triples tested:", slack7.size, " with zero slack:", int((slack7 == 0).sum()))
print("Orders of 5 bits enumerated:", len(orders))
print(f"1024-bit random prints, least slack (B not A or C): {long_min:.4f}")
print(f"Dice {{1}},{{1,2}},{{2}}: direct {float(dice_direct):.4f}, detour {float(dice_detour):.4f}")
print(f"Counts 1,2,4: direct {float(count_direct):.4f}, detour {float(count_detour):.4f}")
print("Ligand, number of on bits, distances in the same order:")
print("            " + " ".join(f"{n[:5]:>5}" for n in names))
for x in names:
    print(f"{x:7}{len(fp[x]):4d} " + " ".join(f"{float(d[x, y]):5.2f}" for y in names))
print("Worked triple A, B, C:", ", ".join(trio))
for n in trio:
    print(f"  bits of {n}:", " ".join("-".join(u) for u in sorted(fp[n])))
for x, y in combinations(trio, 2):
    print(f"  {x}/{y}: common {len(fp[x] & fp[y])} bits, union {len(fp[x] | fp[y])} bits")
    print(f"    d = {d[x, y]} = {float(d[x, y]):.4f}, random orders {estimate[x, y]:.4f}")
print(f"  slack = {ligand_slack(trio)} = {float(ligand_slack(trio)):.4f}")
print("Random orders sampled:", samples)
print("Tightest ligand triple A, B, C:", ", ".join(tightest),
      f" slack {float(ligand_slack(tightest)):.4f}")
print("Ligand triples (A,C unordered) tested:", len(triples) // 2,
      " broken by Dice:", dice_failures)
print("Best four ligands:", ", ".join(best4), f" separation {float(separation(best4, d)):.4f}")
for label, s in (("Picked from NMe2:", "NMe2"), ("Worst start:", worst_start)):
    print(label, ", ".join(picks[s]), f" separation {float(separation(picks[s], d)):.4f}")
print(f"Random 7-bit libraries, worst picked/best ratio in this sample: {worst_ratio:.4f}")
print("Pairs merged without hydrogen counts:", len(merged))
print("  " + ", ".join("/".join(p) for p in merged))
print("  their distances with hydrogen counts:",
      ", ".join(f"{float(d[p]):.4f}" for p in merged))
for label, T in (("folding to 64 bits with this checksum", folded), ("chains up to 5 atoms", longer)):
    pair, before, after = largest_change(d, T)
    print(f"Largest change, {label}: {'/'.join(pair)} {before:.4f} -> {after:.4f}")
print("all assertions hold")
```

Printed output:

```
All distances and slacks are dimensionless
7-bit triples tested: 2097152  with zero slack: 44778
Orders of 5 bits enumerated: 120
1024-bit random prints, least slack (B not A or C): 0.4821
Dice {1},{1,2},{2}: direct 1.0000, detour 0.6667
Counts 1,2,4: direct 0.6923, detour 0.6667
Ligand, number of on bits, distances in the same order:
             NMe2 NEtMe  NEt2  OiPr  OtBu  acac  hfac   thd    Cp  MeCp iPrAM
NMe2      4  0.00  0.70  0.80  0.90  0.90  0.94  1.00  0.95  1.00  0.94  0.89
NEtMe     9  0.70  0.00  0.45  0.93  0.93  0.95  1.00  0.96  1.00  0.95  0.91
NEt2      8  0.80  0.45  0.00  0.93  0.93  0.95  1.00  0.96  1.00  0.95  0.91
OiPr      7  0.90  0.93  0.93  0.00  0.83  0.82  0.91  0.86  0.90  0.89  0.79
OtBu      7  0.90  0.93  0.93  0.83  0.00  0.57  0.86  0.68  1.00  0.83  0.85
acac     13  0.94  0.95  0.95  0.82  0.57  0.00  0.65  0.52  0.94  0.71  0.84
hfac     18  1.00  1.00  1.00  0.91  0.86  0.65  0.00  0.50  0.95  0.90  0.94
thd      18  0.95  0.96  0.96  0.86  0.68  0.52  0.50  0.00  0.95  0.81  0.87
Cp        4  1.00  1.00  1.00  0.90  1.00  0.94  0.95  0.95  0.00  0.71  0.95
MeCp     14  0.94  0.95  0.95  0.89  0.83  0.71  0.90  0.81  0.71  0.00  0.85
iPrAMD   16  0.89  0.91  0.91  0.79  0.85  0.84  0.94  0.87  0.95  0.85  0.00
Worked triple A, B, C: NMe2, NEtMe, NEt2
  bits of NMe2: C3 C3-N0 C3-N0-C3 N0
  bits of NEtMe: C2 C2-C3 C2-N0 C2-N0-C3 C3 C3-C2-N0 C3-C2-N0-C3 C3-N0 N0
  bits of NEt2: C2 C2-C3 C2-N0 C2-N0-C2 C2-N0-C2-C3 C3 C3-C2-N0 N0
  NMe2/NEtMe: common 3 bits, union 10 bits
    d = 7/10 = 0.7000, random orders 0.7002
  NMe2/NEt2: common 2 bits, union 10 bits
    d = 4/5 = 0.8000, random orders 0.7980
  NEtMe/NEt2: common 6 bits, union 11 bits
    d = 5/11 = 0.4545, random orders 0.4515
  slack = 39/110 = 0.3545
Random orders sampled: 40000
Tightest ligand triple A, B, C: OtBu, thd, hfac  slack 0.3206
Ligand triples (A,C unordered) tested: 495  broken by Dice: 0
Best four ligands: NEtMe, hfac, Cp, iPrAMD  separation 0.9130
Picked from NMe2: NMe2, hfac, Cp, OiPr  separation 0.9000
Worst start: acac, NEtMe, Cp, iPrAMD  separation 0.8400
Random 7-bit libraries, worst picked/best ratio in this sample: 0.6250
Pairs merged without hydrogen counts: 4
  NEtMe/NEt2, OiPr/OtBu, acac/thd, Cp/MeCp
  their distances with hydrogen counts: 0.4545, 0.8333, 0.5238, 0.7143
Largest change, folding to 64 bits with this checksum: OiPr/thd 0.8636 -> 0.6000
Largest change, chains up to 5 atoms: OtBu/acac 0.5714 -> 0.6471
all assertions hold
```
